**Pair-level Hahn echo of a phosphorus donor in natural silicon**

The program computes the donor echo as a product over nuclear pairs, averaged over random $^{29}$Si placements. Each factor depends on the secular dipolar coupling $D$, the hyperfine difference $X$ (called $X_{ij}$ in the text) and the half-echo time $\tau$. It asserts agreement of the pair formula with a full three-spin Hamiltonian, and of the pair product with exact six-nucleus evolution. It also asserts convergence with bath radius and pair cutoff, and statistical consistency between configurations. For 0.35 T along [001], the output gives $T_2=0.553$ ms with a statistical error of 0.001 ms; the production cutoffs lengthen $T_2$ by 0.8% relative to the larger reference calculation. Along [111], $T_2$ falls to 0.226 ms, and removing nearest-neighbour pairs raises it to 0.502 ms. The program also sizes electron-mediated flips, anisotropic hyperfine modulation and instantaneous diffusion.

## Numerical verification

```python
"""Hahn echo of a phosphorus donor in natural silicon, pair-level CCE.

Result under test, for total evolution time 2*tau:
  L = product over nuclear pairs of
      1 - 4 D^2 X^2/(D^2+X^2)^2 * sin(sqrt(D^2+X^2)*tau/4)^4
D: secular nuclear dipolar coupling (rad/s)
X: difference of the two contact hyperfine couplings (rad/s)
The ensemble echo is the mean of L over random 29Si placements.
T2 is the total time at which the mean echo equals 1/e.
All internal quantities are SI; material parameters are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.spatial import cKDTree

nm, ms = 1e-9, 1e-3
hbar, mu0 = const.hbar, const.mu_0
gamma_e = const.physical_constants["electron gyromag. ratio"][0]
gamma_n = -5.32e7
lattice = 0.543 * nm
abundance = 0.047
binding_meV, effective_mass_meV = 45.0, 29.0
length_a, length_b = 2.5 * nm, 1.44 * nm
bloch_density = 186.0
k_valley = 0.85 * 2 * np.pi / lattice
field_T, temperature = 0.35, 4.0
omega_e, omega_n = gamma_e * field_T, abs(gamma_n) * field_T
dip_const = mu0 * gamma_n**2 * hbar / (4 * np.pi)
contact_const = 2 / 3 * mu0 * gamma_e * gamma_n * hbar
z_axis = np.array([0.0, 0.0, 1.0])
diagonal = np.ones(3) / np.sqrt(3)
total_times = ms * np.array([0.1, 0.15, 0.2, 0.25, 0.3, 0.4, 0.5,
                             0.6, 0.7, 0.85, 1.0, 1.2, 1.5])
ref = int(np.argmin(abs(total_times - 0.5 * ms)))


# ---------- lattice and donor density ----------
def diamond_sites(radius):
    n = int(np.ceil(radius / lattice)) + 1
    axis = np.arange(-n, n + 1)
    cells = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    cells = cells.reshape(-1, 3) * 4
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    basis = np.vstack([fcc, fcc + 1])
    points = np.concatenate([cells + b for b in basis]) * lattice / 4
    distance = np.linalg.norm(points, axis=1)
    keep = distance <= radius
    return points[keep], distance[keep]


scale = np.sqrt(effective_mass_meV / binding_meV)
na, nb = scale * length_a, scale * length_b


def smooth_density(points):
    """Donor density without the Bloch enhancement at a nucleus."""
    squared = points**2
    total = squared.sum(axis=1)
    amplitude = np.zeros(len(points))
    for axis in range(3):
        along = squared[:, axis]
        exponent = np.sqrt(along / nb**2 + (total - along) / na**2)
        envelope = np.exp(-exponent) / np.sqrt(np.pi * na**2 * nb)
        amplitude += envelope * np.cos(k_valley * points[:, axis])
    return 2 / 3 * amplitude**2


full_radius, full_cutoff = 10 * nm, 1.6 * nm
prod_radius, prod_cutoff = 9 * nm, 1.2 * nm
sites, site_radius = diamond_sites(full_radius)
density = smooth_density(sites)
norm_sum = density.sum() * lattice**3 / 8
assert abs(norm_sum - 1) < 0.01
not_donor = site_radius > 0.1 * nm
sites, site_radius = sites[not_donor], site_radius[not_donor]
hyperfine = contact_const * bloch_density * density[not_donor]

# Contact field from Biot-Savart bound currents of a Gaussian density.
x, wx = np.polynomial.legendre.leggauss(60)
rad, wr = 4 * (x + 1), 4 * wx
R, C = np.meshgrid(rad, x, indexing="ij")
rhat = np.stack([np.sqrt(1 - C**2), 0 * C, C], -1)
gradient = (-2 * R * np.exp(-R**2))[..., None] * rhat
current = np.cross(gradient, z_axis)
field_z = np.cross(current, -rhat)[..., 2]
contact_factor = (field_z * wr[:, None] * wx).sum() * 2 * np.pi / (4 * np.pi)
assert abs(contact_factor - 2 / 3) < 1e-8


# ---------- pair expansion ----------
def dipolar(vectors, field):
    r = np.linalg.norm(vectors, axis=-1)
    return dip_const * (1 - 3 * (vectors @ field / r)**2) / r**3


def pair_factors(D, X, taus):
    square = D**2 + X**2 + 1e-30
    contrast = 4 * (D * X / square)**2
    s = np.sin(np.sqrt(square) / 4 * np.atleast_1d(taus)[:, None])
    s *= s
    s *= s
    s *= -contrast
    s += 1
    return s


def configuration(index, radius, cutoff, field):
    random = np.random.default_rng(1000 + index).random(len(sites))
    chosen = (random < abundance) & (site_radius <= radius)
    pos, A, r = sites[chosen], hyperfine[chosen], site_radius[chosen]
    pairs = cKDTree(pos).query_pairs(cutoff, output_type="ndarray")
    i, j = pairs.T
    vectors = pos[i] - pos[j]
    D, X = dipolar(vectors, field), A[i] - A[j]
    factors = pair_factors(D, X, total_times / 2)
    separation = np.linalg.norm(vectors, axis=1)
    return factors, separation, np.maximum(r[i], r[j]), D, X, len(pos)


def nested_products(factors, key, edges):
    order = np.argsort(key)
    stops = np.searchsorted(key[order], edges, side="right")
    ordered = factors[:, order]
    running, start, result = np.ones(len(factors)), 0, []
    for stop in stops:
        running = running * np.prod(ordered[:, start:stop], axis=1)
        result.append(running)
        start = stop
    return np.array(result)


def decay(echo):
    """1/e time and local stretching exponent, by log-log interpolation."""
    below = np.nonzero(echo < np.exp(-1))[0]
    if len(below) == 0:
        return np.inf, np.nan
    i = max(below[0], 1)
    y = np.log(-np.log(np.clip(echo[i - 1:i + 1], 1e-300, 1 - 1e-15)))
    t = np.log(total_times[i - 1:i + 1])
    slope = (y[1] - y[0]) / (t[1] - t[0])
    return np.exp(t[0] - y[0] / slope), slope


# ---------- exact small-system tests ----------
half_pauli = [np.array([[0, 1], [1, 0]], complex) / 2,
              np.array([[0, -1j], [1j, 0]]) / 2,
              np.diag([0.5, -0.5]).astype(complex)]


def spin_ops(number):
    return [[np.kron(np.kron(np.eye(2**k), s), np.eye(2**(number - k - 1)))
             for s in half_pauli] for k in range(number)]


def propagator(H, time):
    energy, vectors = np.linalg.eigh(H)
    return (vectors * np.exp(-1j * energy * time)) @ vectors.conj().T


def exact_echo(H_up, H_down, tau):
    up, down = propagator(H_up, tau), propagator(H_down, tau)
    return np.vdot(up @ down, down @ up).real / len(up)


S, I1, I2 = spin_ops(3)


def three_spin(A1, A2, vector, tau):
    """Full contact and dipolar Hamiltonian; echo and nuclear flip chance."""
    H = omega_e * S[2] - gamma_n * field_T * (I1[2] + I2[2])
    H = H + sum(A1 * S[k] @ I1[k] + A2 * S[k] @ I2[k] for k in range(3))
    if vector is not None:
        r = np.linalg.norm(vector)
        n = vector / r
        dots = sum(I1[k] @ I2[k] for k in range(3))
        p1 = sum(n[k] * I1[k] for k in range(3))
        p2 = sum(n[k] * I2[k] for k in range(3))
        H = H + dip_const / r**3 * (dots - 3 * p1 @ p2)
    U = propagator(H, tau)
    W = U @ (2 * S[0]) @ U
    raising = S[0] + 1j * S[1]
    signal = np.trace(raising @ W @ S[0] @ W.conj().T)
    return abs(signal / np.trace(raising @ S[0])), abs(U[2, 1])**2


test_vector = np.array([3, 1, 1]) * lattice / 4
test_taus = np.array([5, 10, 16]) * ms
full_echo = np.array([three_spin(900, 600, test_vector, t)[0]
                      for t in test_taus])
formula_echo = pair_factors(np.array([dipolar(test_vector, z_axis)]),
                            np.array([300.0]), test_taus)[:, 0]
pair_error = abs(full_echo - formula_echo).max()
assert pair_error < 1e-3 and formula_echo.min() < 0.5

mediated_A = 2e6
mediated_echo, mediated_flip = three_spin(mediated_A + 30, mediated_A,
                                         None, 50 * ms)
mediated_rate = mediated_A**2 / (4 * omega_e)
assert abs(mediated_echo - 1) < 1e-3 and mediated_flip > 0.1

cluster = np.array([[0, 0, 0], [2, 2, 0], [5, 1, 1], [2, -2, 4],
                    [-3, 1, 5], [0, 4, 4]]) * lattice / 4
cluster_A = 1000 * np.array([0, 3.1, 1.2, 5.3, 2.2, 4.4])
ops = spin_ops(6)
ci, cj = np.triu_indices(6, 1)
cluster_D = dipolar(cluster[ci] - cluster[cj], z_axis)
H_dip = sum(D * (ops[i][2] @ ops[j][2]
                 - (ops[i][0] @ ops[j][0] + ops[i][1] @ ops[j][1]) / 2)
            for i, j, D in zip(ci, cj, cluster_D))


def cluster_losses(factor, tau):
    A = factor * cluster_A
    H_hf = sum(a * o[2] for a, o in zip(A, ops)) / 2
    exact = 1 - exact_echo(H_dip + H_hf, H_dip - H_hf, tau)
    X = A[ci] - A[cj]
    cce = 1 - np.prod(pair_factors(cluster_D, X, tau))
    return exact, cce, np.sum(cluster_D**2 * X**2) * tau**4 / 64


strong = cluster_losses(1.0, 0.25 * ms)
weak = cluster_losses(0.1, 0.25 * ms)
short = cluster_losses(1.0, 0.05 * ms)
assert abs(strong[1] / strong[0] - 1) < 0.1
assert abs(weak[1] / weak[0] - 1) < 0.1
assert abs(short[2] / short[0] - 1) < 0.02

# ---------- convergence on identical nuclear configurations ----------
radii = np.array([4, 5, 6, 7, 8, 9, 10]) * nm
cutoffs = np.array([0.4, 0.5, 0.6, 0.8, 1.0, 1.2, 1.6]) * nm
n_scan, n_prod, n_angle = 12, 80, 16
radius_echo, cutoff_echo = 0, 0
for index in range(n_scan):
    f, sep, outer, D, X, count = configuration(
        index, full_radius, full_cutoff, z_axis)
    radius_echo = radius_echo + nested_products(f, outer, radii) / n_scan
    cutoff_echo = cutoff_echo + nested_products(f, sep, cutoffs) / n_scan
    if index == 0:
        w = np.argmin(f[ref])
        worst = (outer[w] / nm, sep[w] / nm, D[w], X[w], f[ref, w])
radius_T2 = np.array([decay(e)[0] for e in radius_echo])
cutoff_T2 = np.array([decay(e)[0] for e in cutoff_echo])
assert abs(radius_T2[-2] / radius_T2[-1] - 1) < 0.02
assert abs(cutoff_T2[-2] / cutoff_T2[-1] - 1) < 0.02

# ---------- production average ----------
echoes, spin_counts, pair_counts = [], [], []
for index in range(n_prod):
    f, _, _, _, _, count = configuration(
        index, prod_radius, prod_cutoff, z_axis)
    echoes.append(np.prod(f, axis=1))
    spin_counts.append(count)
    pair_counts.append(f.shape[1])
echoes = np.array(echoes)
T2, exponent = decay(echoes.mean(axis=0))
truncation = decay(echoes[:n_scan].mean(axis=0))[0] / radius_T2[-1] - 1
assert abs(truncation) < 0.03
single_T2 = np.array([decay(e)[0] for e in echoes])
quantiles = np.percentile(single_T2, [10, 50, 90]) / ms
boot = np.random.default_rng(7)


def T2_error(sample):
    n = len(sample)
    values = [decay(sample[boot.integers(0, n, n)].mean(axis=0))[0]
              for _ in range(300)]
    return np.std(values)


halves = [echoes[:n_prod // 2], echoes[n_prod // 2:]]
half_T2 = [decay(h.mean(axis=0))[0] for h in halves]
half_err = [T2_error(h) for h in halves]
assert abs(half_T2[0] - half_T2[1]) < 4 * np.hypot(*half_err)
block_means = echoes[:, ref].reshape(-1, 5).mean(axis=1)
block_ratio = block_means.std(ddof=1) / (
    echoes[:, ref].std(ddof=1) / np.sqrt(5))
assert 0.45 < block_ratio < 1.6

# ---------- field direction and nearest-neighbour pairs ----------
echo_111, echo_111_far = 0, 0
for index in range(n_angle):
    f, sep, _, _, _, _ = configuration(
        index, prod_radius, prod_cutoff, diagonal)
    echo_111 = echo_111 + np.prod(f, axis=1) / n_angle
    far = np.prod(f[:, sep > 0.3 * nm], axis=1)
    echo_111_far = echo_111_far + far / n_angle
T2_001_same = decay(echoes[:n_angle].mean(axis=0))[0]
T2_111, T2_111_far = decay(echo_111)[0], decay(echo_111_far)[0]
bond = np.ones(3) * lattice / 4
bond_001, bond_111 = dipolar(bond, z_axis), dipolar(bond, diagonal)
assert abs(bond_001) < 1e-6 * abs(bond_111)
assert T2_111 < 0.8 * T2_001_same and T2_111_far > 1.1 * T2_111

# ---------- sizes of neglected effects ----------
# Mean modulation loss of one nucleus, tested by explicit rotations.
sx, sz = half_pauli[0], half_pauli[2]
tau_samples = np.random.default_rng(3).uniform(0, 1e4, 4000)
mod_loss = np.mean([1 - exact_echo(1.025 * sz + 0.05 * sx,
                                   0.975 * sz - 0.05 * sx, t)
                    for t in tau_samples])
assert abs(mod_loss / (0.1**2 / 2) - 1) < 0.1
cosine = sites[:, 2] / site_radius
transverse = (3 * mu0 * gamma_e * abs(gamma_n) * hbar
              / (4 * np.pi * site_radius**3)
              * cosine * np.sqrt(np.clip(1 - cosine**2, 0, None)))
modulation = abundance * (transverse / omega_n)**2 / 2
mod_all = modulation.sum()
mod_far = modulation[site_radius > 1 * nm].sum()

donor_density, resonant_fraction = 1e20, 0.5
end = 200 * np.pi
radial = quad(lambda v: 2 * (np.sin(v / 2) / v)**2, 1e-12, end,
              limit=1000)[0] + 1 / end
angular = quad(lambda c: abs(1 - 3 * c**2), 0, 1,
               points=[1 / np.sqrt(3)])[0]
electron_dip = mu0 * gamma_e**2 * hbar / (4 * np.pi)
diffusion_rate = (donor_density * resonant_fraction * electron_dip / 2
                  * 4 * np.pi / 3 * radial * angular)
closed_rate = (np.pi / (9 * np.sqrt(3)) * mu0 * gamma_e**2 * hbar
               * donor_density * resonant_fraction)
assert abs(diffusion_rate / closed_rate - 1) < 1e-4
nuclear_ratio = hbar * omega_n / (const.k * temperature)
valley_gap_meV = 12.0
valley_weight = np.exp(-valley_gap_meV * 1e-3 * const.e
                       / (const.k * temperature))

# ---------- output ----------
print(f"field {field_T} T, temperature {temperature} K, 29Si {abundance}")
print(f"lattice {lattice/nm:.3f} nm, gamma_n {gamma_n:.3e} rad/s/T")
print(f"scaled envelope lengths {na/nm:.3f}, {nb/nm:.3f} nm")
print(f"binding {binding_meV} meV, Bloch density factor {bloch_density}")
print(f"lattice normalization {norm_sum:.5f}")
print(f"contact field factor {contact_factor:.6f}")
print(f"pair formula max error vs three spins {pair_error:.1e}")
print("three-spin echo at tau 5,10,16 ms:", np.round(full_echo, 4))
print(f"six spins, strong gradient: exact loss {strong[0]:.4e}")
print(f"  CCE-2 loss {strong[1]:.4e}")
print(f"six spins, weak gradient: exact loss {weak[0]:.4e}")
print(f"  CCE-2 loss {weak[1]:.4e}")
print(f"short-time law / exact loss {short[2]/short[0]:.5f}")
print(f"production: radius {prod_radius/nm:.1f} nm, "
      f"cutoff {prod_cutoff/nm:.1f} nm")
print(f"mean spins {np.mean(spin_counts):.0f}, "
      f"mean pairs {np.mean(pair_counts):.0f}")
print("worst pair in configuration 0 at total time 0.5 ms:")
print(f"  outer radius {worst[0]:.3f} nm, separation {worst[1]:.3f} nm")
print(f"  D {worst[2]:.1f} rad/s, X {worst[3]:.1f} rad/s")
print(f"  pair factor {worst[4]:.5f}")
print(f"radius scan, {n_scan} configurations, cutoff 1.6 nm"
      " (inf: not reached)")
for r, e, t in zip(radii, radius_echo, radius_T2):
    print(f"  R {r/nm:4.1f} nm: echo(0.5 ms) {e[ref]:.4f}, T2 {t/ms:.4f} ms")
print(f"cutoff scan, {n_scan} configurations, radius 10 nm")
for r, e, t in zip(cutoffs, cutoff_echo, cutoff_T2):
    print(f"  rc {r/nm:3.1f} nm: echo(0.5 ms) {e[ref]:.4f}, T2 {t/ms:.4f} ms")
print(f"production truncation shift in T2 {100*truncation:.2f} %")
for n in [5, 20, 80]:
    value = decay(echoes[:n].mean(axis=0))[0]
    print(f"N {n}: T2 {value/ms:.4f} +/- {T2_error(echoes[:n])/ms:.4f} ms")
print(f"block scatter / independent-sample law {block_ratio:.3f}")
for i in [0, 2, 4, 6, 8, 10]:
    error = echoes[:, i].std(ddof=1) / np.sqrt(n_prod)
    print(f"echo({total_times[i]/ms:.2f} ms) "
          f"{echoes[:, i].mean():.4f} +/- {error:.4f}")
print(f"final T2 {T2/ms:.4f} ms = {T2*1e6:.1f} us, exponent {exponent:.3f}")
print("single-donor T2 10,50,90 percentiles (ms):", np.round(quantiles, 3))
print(f"16 configurations: T2[001] {T2_001_same/ms:.4f}, "
      f"T2[111] {T2_111/ms:.4f} ms")
print(f"T2[111] without nearest neighbours {T2_111_far/ms:.4f} ms")
print(f"bond D along [111] field {bond_111:.1f} rad/s")
print(f"mediated rate {mediated_rate:.2f} rad/s, "
      f"flip chance {mediated_flip:.3f}, echo {mediated_echo:.6f}")
print(f"point-dipole modulation loss: all {mod_all:.2e}, "
      f"beyond 1 nm {mod_far:.2e}")
print(f"instantaneous diffusion time {1/diffusion_rate/ms:.2f} ms "
      f"at {donor_density*1e-6:.0e} cm^-3")
print(f"nuclear Zeeman/kT {nuclear_ratio:.2e}; "
      f"{valley_gap_meV:.0f} meV state weight {valley_weight:.1e}")
print("done: every assertion held")
```

Output:

```
field 0.35 T, temperature 4.0 K, 29Si 0.047
lattice 0.543 nm, gamma_n -5.320e+07 rad/s/T
scaled envelope lengths 2.007, 1.156 nm
binding 45.0 meV, Bloch density factor 186.0
lattice normalization 0.99990
contact field factor 0.666667
pair formula max error vs three spins 1.8e-07
three-spin echo at tau 5,10,16 ms: [0.9574 0.5765 0.055 ]
six spins, strong gradient: exact loss 1.9810e-04
  CCE-2 loss 1.9818e-04
six spins, weak gradient: exact loss 2.0364e-06
  CCE-2 loss 2.0372e-06
short-time law / exact loss 1.00116
production: radius 9.0 nm, cutoff 1.2 nm
mean spins 7188, mean pairs 55778
worst pair in configuration 0 at total time 0.5 ms:
  outer radius 5.543 nm, separation 0.384 nm
  D 527.3 rad/s, X -18619.1 rad/s
  pair factor 0.99772
radius scan, 12 configurations, cutoff 1.6 nm (inf: not reached)
  R  4.0 nm: echo(0.5 ms) 0.9668, T2 inf ms
  R  5.0 nm: echo(0.5 ms) 0.8712, T2 inf ms
  R  6.0 nm: echo(0.5 ms) 0.6927, T2 0.9487 ms
  R  7.0 nm: echo(0.5 ms) 0.5216, T2 0.6210 ms
  R  8.0 nm: echo(0.5 ms) 0.4570, T2 0.5573 ms
  R  9.0 nm: echo(0.5 ms) 0.4450, T2 0.5478 ms
  R 10.0 nm: echo(0.5 ms) 0.4432, T2 0.5463 ms
cutoff scan, 12 configurations, radius 10 nm
  rc 0.4 nm: echo(0.5 ms) 0.7213, T2 0.8153 ms
  rc 0.5 nm: echo(0.5 ms) 0.5433, T2 0.6190 ms
  rc 0.6 nm: echo(0.5 ms) 0.4982, T2 0.5842 ms
  rc 0.8 nm: echo(0.5 ms) 0.4708, T2 0.5648 ms
  rc 1.0 nm: echo(0.5 ms) 0.4543, T2 0.5537 ms
  rc 1.2 nm: echo(0.5 ms) 0.4478, T2 0.5494 ms
  rc 1.6 nm: echo(0.5 ms) 0.4432, T2 0.5463 ms
production truncation shift in T2 0.82 %
N 5: T2 0.5481 +/- 0.0050 ms
N 20: T2 0.5524 +/- 0.0021 ms
N 80: T2 0.5533 +/- 0.0011 ms
block scatter / independent-sample law 0.815
echo(0.10 ms) 0.9823 +/- 0.0001
echo(0.20 ms) 0.9111 +/- 0.0006
echo(0.30 ms) 0.7870 +/- 0.0010
echo(0.50 ms) 0.4534 +/- 0.0018
echo(0.70 ms) 0.1788 +/- 0.0014
echo(1.00 ms) 0.0208 +/- 0.0003
final T2 0.5533 ms = 553.3 us, exponent 2.316
single-donor T2 10,50,90 percentiles (ms): [0.538 0.556 0.566]
16 configurations: T2[001] 0.5513, T2[111] 0.2257 ms
T2[111] without nearest neighbours 0.5018 ms
bond D along [111] field -4592.3 rad/s
mediated rate 16.23 rad/s, flip chance 0.501, echo 1.000000
point-dipole modulation loss: all 3.70e-02, beyond 1 nm 1.87e-04
instantaneous diffusion time 24.15 ms at 1e+14 cm^-3
nuclear Zeeman/kT 3.56e-05; 12 meV state weight 7.6e-16
done: every assertion held
```
